# Finite-Difference Grid Error in Tunnelling Through a Thick Oxide

**Setting.** An electron of energy \(E\) and effective mass \(m\) meets a rectangular barrier of height \(V_0>E\) and thickness \(d\). The potential is zero on both sides, the mass is the same everywhere, and the motion is one-dimensional. Define

\[
k=\frac{\sqrt{2m(V_0-E)}}{\hbar},\qquad q=\frac{\sqrt{2mE}}{\hbar}.
\]

The Schrödinger equation is solved on points \(x_j=ja\) with the second-order difference formula,

\[
-t\,(\psi_{j+1}-2\psi_j+\psi_{j-1})+V_j\psi_j=E\psi_j,\qquad t=\frac{\hbar^2}{2ma^2}.
\]

The barrier occupies the sites \(j=1,\dots,N\). Each site stands for a cell of width \(a\), so the interfaces lie midway between sites and \(d=Na\). Assume \(qa<2\), so that the grid carries propagating waves in the leads.

## (a) The decay constant

**Question.** Inside the barrier the true wave decays as \(e^{-kx}\) and the grid wave as \(e^{-k'x}\). Show that, to leading order in \(ka\), the grid underestimates \(k\) by the fraction \((ka)^2/24\). Decide whether this fraction is a bound, and find \(k'\) for a very coarse grid.

**Answer.** With \(V_j=V_0\), divide the grid equation by \(-t\). Since \((V_0-E)/t=(ka)^2\),

\[
\psi_{j+1}-2\psi_j+\psi_{j-1}=(ka)^2\psi_j .
\]

Insert \(\psi_j=e^{-k'ja}\) and divide by \(\psi_j\):

\[
e^{-k'a}+e^{k'a}-2=2\cosh(k'a)-2=4\sinh^2(k'a/2)=(ka)^2 .
\]

Taking the positive root gives

\[
2\sinh\frac{k'a}{2}=ka,\qquad k'=\frac{2}{a}\,\operatorname{arsinh}\frac{ka}{2}.
\]

To expand this, set \(y=ka/2\), so that \(k'/k=\operatorname{arsinh}(y)/y\), and use \(\operatorname{arsinh}y=\int_0^y(1+u^2)^{-1/2}du\). The function \(f(s)=(1+s)^{-1/2}\) has \(f''>0\) and \(f'''<0\) for \(s\ge0\). Taylor's theorem then places it between two successive partial sums for \(s>0\):

\[
1-\frac{s}{2}<f(s)<1-\frac{s}{2}+\frac{3s^2}{8}.
\]

Put \(s=u^2\), integrate from 0 to \(y\), and divide by \(y\):

\[
1-\frac{y^2}{6}<\frac{k'}{k}<1-\frac{y^2}{6}+\frac{3y^4}{40}.
\]

With \(y^2=(ka)^2/4\) this becomes

\[
\frac{(ka)^2}{24}-\frac{3(ka)^4}{640}<1-\frac{k'}{k}<\frac{(ka)^2}{24}.
\]

The fraction \((ka)^2/24\) is therefore the leading term for small \(ka\) and an upper bound for every \(ka>0\).

The sign has a simple origin. Applied to \(e^{-kx}\), the difference formula returns \((2\cosh ka-2)/a^2=k^2+k^4a^2/12+\dots\), which is too much curvature. A slower decay is enough to balance \(V_0-E\).

For \(ka\gg1\), \(\operatorname{arsinh}y\approx\ln(2y)\), so \(k'\approx(2/a)\ln(ka)\). The decay constant then grows only logarithmically with \(k\), and the grid no longer represents the differential equation.

## (b) Transmission on the grid

**Question.** Find the transmission probability \(T_{\rm grid}\) for any \(N\), and recover the continuum result \(T\) from it.

**Answer.** Write \(\kappa=k'a\), and let \(\theta\) be the phase advance per site in the leads. The grid equation becomes

\[
\psi_{j+1}+\psi_{j-1}=2\cos\theta\,\psi_j\ \text{(leads)},\qquad
\psi_{j+1}+\psi_{j-1}=2\cosh\kappa\,\psi_j\ \text{(barrier)},
\]

with \(2t(1-\cos\theta)=E\) and \(2t(\cosh\kappa-1)=V_0-E\). Adding these two relations gives \(2t(\cosh\kappa-\cos\theta)=V_0\).

On the left, \(\psi_j=Ae^{i\theta j}+Be^{-i\theta j}\) holds up to \(j=1\), because the lead equation at \(j=0\) contains \(\psi_1\). On the right, the outgoing wave holds from \(j=N\) onward: \(\psi_N=\tau\) and \(\psi_{N+1}=\tau e^{i\theta}\).

Define \(S_n=\sinh(n\kappa)/\sinh\kappa\), which obeys \(S_{n+1}+S_{n-1}=2\cosh\kappa\,S_n\). The barrier solution with the required values at \(N\) and \(N+1\) is

\[
\psi_{N+1-n}=S_n\psi_N-S_{n-1}\psi_{N+1},
\]

as \(n=0\) and \(n=1\) confirm, using \(S_0=0\), \(S_1=1\), \(S_{-1}=-1\). Setting \(n=N\) and \(n=N+1\),

\[
\psi_1=\tau(S_N-S_{N-1}e^{i\theta}),\qquad
\psi_0=\tau(S_{N+1}-S_Ne^{i\theta}).
\]

The combination \(\psi_1-e^{i\theta}\psi_0\) removes \(A\) and equals \(-2iB\sin\theta\). Hence

\[
\begin{aligned}
-2iB\sin\theta
&=\tau\left[S_N(1+e^{2i\theta})-e^{i\theta}(S_{N-1}+S_{N+1})\right]\\
&=\tau e^{i\theta}S_N(2\cos\theta-2\cosh\kappa),
\end{aligned}
\]

and therefore

\[
\left|\frac{B}{\tau}\right|=\frac{S_N(\cosh\kappa-\cos\theta)}{\sin\theta}=\frac{V_0S_N}{2t\sin\theta}.
\]

Flux conservation supplies \(|A|^2\). Multiply the grid equation by \(\psi_j^*\) and take the imaginary part. Because \(V_j\) and \(E\) are real, \(\operatorname{Im}(\psi_j^*\psi_{j+1})\) is the same for all \(j\). It equals \((|A|^2-|B|^2)\sin\theta\) on the left and \(|\tau|^2\sin\theta\) on the right. With \(T_{\rm grid}=|\tau|^2/|A|^2\),

\[
\frac1{T_{\rm grid}}=1+\left|\frac{B}{\tau}\right|^2
=1+\left[\frac{V_0\sinh(Nk'a)}{2t\sin\theta\,\sinh(k'a)}\right]^2 .
\]

Now let \(a\to0\) at fixed \(d=Na\). Then \(\sin\theta\to qa\), \(\sinh(k'a)\to ka\) and \(2ta^2=\hbar^2/m\). The square of \(mV_0/(\hbar^2qk)\) is \(V_0^2/[4E(V_0-E)]\), so

\[
\frac1T=1+\frac{V_0^2\sinh^2(kd)}{4E(V_0-E)} .
\]

## (c) The error for a thick barrier

**Question.** Find \(T_{\rm grid}/T\) when \(e^{-2kd}\) and \(e^{-2k'd}\) are negligible and the 1 in each formula of (b) can be dropped. Give its logarithm to order \(a^2\), and state when the grid overestimates the transmission.

**Answer.** Replace \(\sinh^2 z\) by \(e^{2z}/4\) in both formulas and divide. The factors \(V_0^2\) cancel, leaving

\[
\frac{T_{\rm grid}}{T}=\frac{\sin^2\theta\,\sinh^2(k'a)}{(qa)^2(ka)^2}\,e^{2(k-k')d}.
\]

The lead relation gives \(4\sin^2(\theta/2)=E/t=(qa)^2\). Double-angle formulas then yield

\[
\sin\theta=2\sin\frac\theta2\cos\frac\theta2=qa\sqrt{1-\frac{(qa)^2}{4}},
\]

\[
\sinh(k'a)=2\sinh\frac{k'a}2\cosh\frac{k'a}2=ka\sqrt{1+\frac{(ka)^2}{4}}.
\]

Thus

\[
\frac{T_{\rm grid}}{T}=\left[1-\frac{(qa)^2}4\right]\left[1+\frac{(ka)^2}4\right]e^{2(k-k')d}.
\]

From (a), \(2(k-k')d\approx2kd\,(ka)^2/24=k^3a^2d/12\). Expanding the logarithms of the brackets as well,

\[
\ln\frac{T_{\rm grid}}T\approx Ca^2,\qquad C=\frac{k^3d}{12}+\frac{k^2-q^2}{4}.
\]

At this order the grid overestimates \(T\) when \(C>0\). That holds whenever \(k\ge q\), or \(E\le V_0/2\). For higher energies it requires \(k^3d>3(q^2-k^2)\), which a sufficiently thick barrier satisfies.

The relative error in \(k\) does not depend on \(d\), but the error factor in \(T\) grows exponentially with \(d\). A small \(ka\) is therefore not sufficient for the leading law. The next term in the exponent, at most \(2kd\cdot3(ka)^4/640\) in size, must also be small compared with 1.

## (d) A 6 nm oxide

**Question.** Take \(V_0=3.1\) eV, \(E=0.1\) eV, \(m=0.42\,m_0\) and \(d=6.0\) nm, with \(m_0\) the free-electron mass and \(\hbar^2/2m_0=0.0381\) eV nm². Compute the transmission error for \(a=0.1\) nm, and examine its dependence on spacing and thickness.

**Answer.** The wave numbers are

\[
k=\sqrt{\frac{0.42\times3.0}{0.0381}}=5.751\ \text{nm}^{-1},\qquad
q=\sqrt{\frac{0.42\times0.1}{0.0381}}=1.050\ \text{nm}^{-1}.
\]

Hence \(2kd=69.01\), and the continuum transmission is

\[
T\approx\frac{16E(V_0-E)}{V_0^2}e^{-2kd}=5.35\times10^{-31}.
\]

At \(a=0.1\) nm, \(ka=0.575\). The leading estimate of the loss in \(k\) is 1.38 %, and the actual loss is 1.33 %. The exponent error is \(2(k-k')d=0.917\), so

\[
\frac{T_{\rm grid}}T=1.080\times e^{0.917}=1.080\times2.502=2.70 .
\]

The error of 1.3 % in \(k\) alone gives an excess of 150 % relative to the continuum transmission, and the prefactor raises it to 170 %. For other spacings at the same thickness:

| \(a\) (nm) | loss in \(k\) (%) | \(T_{\rm grid}/T\) | \(e^{k^3a^2d/12}\) |
|---:|---:|---:|---:|
| 0.200 | 4.82 | 36.7 | 44.9 |
| 0.100 | 1.33 | 2.70 | 2.59 |
| 0.050 | 0.341 | 1.29 | 1.27 |
| 0.025 | 0.086 | 1.066 | 1.061 |

The ratios in the third column come from solving the grid equation site by site, and they agree with the thick-barrier formula to within one part in \(10^7\). The simple exponential in the last column omits the prefactor, which makes it slightly low on the finer grids. At 0.2 nm it is too high, because the neglected fourth-order term in the exponent outweighs the prefactor.

With \(a\) held at 0.1 nm, the ratio is 1.47, 1.99, 2.70 and 3.67 for thicknesses of 2, 4, 6 and 8 nm. Each extra 2 nm multiplies it by \(e^{0.917/3}=1.36\).

## (e) Controlling the error

**Question.** Choose a spacing that keeps the transmission error of this barrier below 10 %. Then show how two coarser runs can be combined, and what happens if one barrier site too many is counted.

**Answer.** Here \(C=103.1\) nm⁻². Setting \(Ca^2=\ln1.1\) gives

\[
a=\sqrt{\frac{0.0953}{103.1}}=0.0304\ \text{nm}.
\]

Rounding up to a whole number of sites gives \(N=198\) and \(a=0.0303\) nm. The ratio found there is 1.099. This rule is for a thick rectangular barrier with equal masses and the second-order formula.

The thick-barrier ratio depends on \(a\) through \(a^2\), so its logarithm has the form \(Ca^2+O(a^4)\). The combination

\[
\ln T_{\rm ext}=\frac{4\ln T_{\rm grid}(a/2)-\ln T_{\rm grid}(a)}{3}
\]

cancels the \(a^2\) term, since \(4(a/2)^2-a^2=0\), and keeps \(\ln T\) with weight 1. With \(a=0.1\) nm,

\[
\ln\frac{T_{\rm ext}}T=\frac{4\ln1.2909-\ln2.7016}{3}\approx0.009 .
\]

The remaining error is 0.9 %, from runs with 60 and 120 sites.

One barrier site too many makes the thickness \(d+a\) and multiplies \(T_{\rm grid}\) by \(e^{-2k'a}\). At 0.1 nm the ratio to the intended \(T\) becomes \(2.70\times0.321=0.87\). This looks better than the correctly counted result, but two errors of opposite sign have partly cancelled. At 0.025 nm the same miscount gives \(1.066\times0.750=0.80\), which is worse despite the finer grid. The miscount contributes about \(-2ka\) to the logarithm, a first-order error that outlasts the second-order one as \(a\) decreases.

## (f) Comparison with a real tunnel oxide

**Question.** How do these numbers stand beside a silicon dioxide tunnel layer on silicon, and does the grid error survive the main corrections?

**Answer.** The barrier and mass are rough typical values for this interface. The table changes one assumption at a time. Its second column compares converged transmissions with the original model; its third gives the grid error at 0.1 nm within each modified model.

| change | \(T/T_{\rm model}\) | \(T_{\rm grid}/T\) |
|---|---:|---:|
| field of 1 MV/cm | 84.5 | 2.33 |
| lead mass \(0.92\,m_0\) | 0.47 | 2.72 |
| lead mass \(0.19\,m_0\) | 2.05 | 2.68 |
| two-band oxide | \(2\times10^5\) | 1.75 |
| image force | 17 | 2.34 |
| energy raised by 0.031 eV (thermal energy at 358 K) | 1.85 | 2.66 |

The largest change in the table comes from the oxide bands. With a gap of 9 eV, a two-band dispersion replaces \(m\) by \(m[1-(V_0-E)/E_g]=0.28\,m_0\) at this energy. This reduces \(k\) by the factor \(\sqrt{2/3}\), and the leading exponent error, proportional to \(k^3\), by the factor 0.54. The shift in \(T\) assumes that \(0.42\,m_0\) is the band-edge mass; a mass fitted with a parabolic band may already contain part of it.

The other entries are also estimates of size. The two lead masses represent silicon's anisotropic valleys, but these rows show only the effect of the mass mismatch, because conservation of transverse momentum is left out. That omission can outweigh every entry in the table. On a (100) interface the valleys with normal mass \(0.19\,m_0\) lie at a transverse wave number of about 9.8 nm⁻¹. If this were strictly conserved in a parabolic oxide band, their transmission would fall by about thirty orders of magnitude, and the grid ratio at 0.1 nm would rise to several hundred. How far it is conserved at an amorphous oxide is not treated here. Where the mass changes, the grid link across the interface uses the mean of the two masses; averaging \(1/m\) instead shifts the grid ratios in the table by up to 2 %. The image potential uses one image per electrode (the full image series lowers the factor from 17 to about 13), fast permittivities of 2.1 and 11.7, and a shortest distance of 0.1 nm. The result depends strongly on this last choice: a shortest distance of 0.2 nm gives a factor of about 10 instead of 17, and 0.05 nm gives about 34. The grid ratio at 0.1 nm changes too, from 2.34 to 2.45 and 3.05 respectively.

At 1 MV/cm the electron still crosses the full oxide thickness. The barrier becomes triangular at \(3.0\ \text{V}/6\ \text{nm}=5\) MV/cm, and breakdown lies at roughly 10 MV/cm.

Defects can break the model more severely. Transmission through half the oxide is \(5.2\times10^{-16}\), fifteen orders of magnitude above that through the whole. A trap near the middle could therefore carry far more leakage than direct tunnelling, by an amount that depends on trap density and capture rates not treated here. The half-thickness step still has a grid ratio of 1.71.

In each case considered, a 0.1 nm grid overestimates the transmission of its own model. Refining the grid removes that numerical error, but it does not make the model's absolute leakage reliable.

## Computed results

```
INPUTS (rough typical oxide values)
barrier 3.1 eV, energy 0.1 eV
mass 0.42 m0, oxide thickness 6.0 nm
hbar^2/(2 m0) = 0.038100 eV nm^2
k = 5.7507 1/nm, q = 1.0499 1/nm, 2kd = 69.009
continuum transmission T = 5.3498e-31
SPACING: a nm | ka | k_grid 1/nm | loss % | (ka)^2/24 %
0.200 | 1.1501 | 5.4733 | 4.8238 | 5.5118
0.100 | 0.5751 | 5.6743 | 1.3291 | 1.3780
0.050 | 0.2875 | 5.7311 | 0.3413 | 0.3445
0.025 | 0.1438 | 5.7458 | 0.0859 | 0.0861
ERROR: a nm | T_grid | T_grid/T | exp(k^3 a^2 d/12)
0.200 | 1.9647e-29 | 36.7246 | 44.8650
0.100 | 1.4453e-30 | 2.7016 | 2.5881
0.050 | 6.9059e-31 | 1.2909 | 1.2684
0.025 | 5.7050e-31 | 1.0664 | 1.0612
at a = 0.1 nm: 2(k-k_grid)d = 0.9172
  exponential part 2.5022
  prefactor part 1.0797
THICKNESS at a = 0.1 nm: d nm | T_grid/T
2.0 | 1.4658
4.0 | 1.9900
6.0 | 2.7016
8.0 | 3.6678
DESIGN RULE AND EXTRAPOLATION
ln(T_grid/T)/a^2, leading = 103.084 1/nm^2
10 % target: 198 sites, a = 0.0303 nm
  T_grid/T found there = 1.0989
Richardson on ln T, a = 0.1 and 0.05 nm: T ratio 1.0092
one node too many, a = 0.1 nm: T_grid/T = 0.8685
NEGLECTED EFFECTS (rough inputs)
field 1.0 MV/cm, oxide gap 9.0 eV
fast permittivity: oxide 2.1, silicon 11.7
image cap 0.1 nm, T = 358.15 K, kT = 0.0309 eV
two-band effective mass 0.280 m0
effect | T/T_model | T_grid/T at a = 0.1 nm
field | 84.5 | 2.333
lead mass 0.92 | 0.473 | 2.717
lead mass 0.19 | 2.05 | 2.680
two-band oxide | 2.15e+05 | 1.748
image force | 16.8 | 2.343
energy + kT | 1.85 | 2.659
half oxide (trap step): T = 5.169e-16, grid ratio 1.708
Fowler-Nordheim onset 5.0 MV/cm
rough breakdown field 10 MV/cm
```
